# Nonorthogonal CI of H2 through the Coulson-Fischer point

## Problem

Place H2 in the STO-3G basis, one function $\chi_A$, $\chi_B$ per atom with overlap $s$. Symmetry fixes the two molecular orbitals,

$$g=\frac{\chi_A+\chi_B}{\sqrt{2+2s}},\qquad u=\frac{\chi_A-\chi_B}{\sqrt{2-2s}} .$$

At large distance $R$ there are two degenerate UHF solutions, which differ by exchange of the spins. Their occupied orbitals are $\cos\theta\,g\pm\sin\theta\,u$, the upper sign for $\alpha$ in one solution and for $\beta$ in the other.

1. Find the stationary $\theta$ and the distance at which the two solutions merge.
2. Mix the two determinants by nonorthogonal CI (NOCI). What happens to the space they span at the merging point?
3. Continue the pair to shorter $R$ with complex holomorphic solutions. At $R=0.74$ Å, does the NOCI singlet improve on RHF?

Energies are given in eV relative to two isolated H atoms in the same basis. The algebra is in atomic units.

## A tempting solution

Write $|ab)$ for the determinant with the $\alpha$ electron in $a$ and the $\beta$ electron in $b$. The two spins differ, so no exchange term survives between such determinants:

$$(ab|H|cd)=h_{ac}S_{bd}+S_{ac}h_{bd}+(ac|bd)+S_{ac}S_{bd}/R .$$

Here $h$ is the one-electron Hamiltonian, $S$ the orbital overlap and $(ac|bd)$ a repulsion integral in charge-density order. With $c=\cos\theta$ and $s_\theta=\sin\theta$, multiplying out the first determinant gives

$$\Phi_+=c^2|gg)-s_\theta^2|uu)+cs_\theta\big[|ug)-|gu)\big].$$

The bracket is $\sqrt2\,T$, where $T$ is the normalized triplet with $M_S=0$. The second determinant has $\theta\to-\theta$. With $x=\sin^2\theta$,

$$\Phi_\pm=D\pm\sqrt2\,cs_\theta\,T,\qquad D=(1-x)|gg)-x|uu).$$

Let $E_g$ and $E_u$ be the energies of $|gg)$ and $|uu)$, and let $K=(gu|gu)$. The element between $|gg)$ and $|uu)$ is $K$. The triplet energy is $E_T=h_g+h_u+J_{gu}-K+1/R$, with $J_{gu}=(gg|uu)$; the $-K$ comes from the cross term between $|ug)$ and $|gu)$. $D$ and $T$ do not couple, because they have different spin and parity. Therefore

$$E(x)=(1-x)^2E_g+x^2E_u-2x(1-x)K+2x(1-x)E_T .$$

Define $B=E_T-K$ and $\Delta=E_g+E_u-2B$. Collecting powers of $x$,

$$E(x)=E_g-2x(E_g-B)+x^2\Delta .$$

Besides $\theta=0$ and $\theta=\pi/2$, the stationary point is

$$x_*=\frac{E_g-B}{\Delta},\qquad E(x_*)=E_g-\frac{(E_g-B)^2}{\Delta}.$$

At $R=0.74$ Å the integrals give $E_g=-4.9959$, $B=6.0186$ and $\Delta=20.9480$ eV. Hence $x_*=-11.0145/20.9480=-0.5258$. A negative $\sin^2\theta$ means an imaginary $\theta$, so the orbitals are complex, and

$$E(x_*)=-4.9959-\frac{11.0145^2}{20.9480}=-10.787\ \text{eV}.$$

By symmetry this is the energy of both determinants, so it stands twice on the diagonal of the NOCI matrix. The lowest root of a Hermitian eigenvalue problem cannot lie above a diagonal element taken with a normalized vector. The NOCI singlet therefore lies at or below $-10.79$ eV, far below RHF, and the complex pair supplies the correlation that RHF lacks.

## Where it fails

The conclusion is impossible. Full CI in this two-orbital space gives the lowest energy any of its wavefunctions can have. The ground state comes from the matrix with diagonal $E_g,E_u$ and off-diagonal $K$:

$$E_{\rm FCI}=\frac{E_g+E_u}{2}-\sqrt{\Big(\frac{E_u-E_g}{2}\Big)^2+K^2}.$$

With $E_u=37.9812$ and $K=4.9310$ eV this is $16.4927-22.0471=-5.554$ eV. No NOCI root in the same space can lie at $-10.79$ eV.

The algebra up to $E(x_*)$ is sound. The fault is the sentence that puts $E(x_*)$ on the NOCI diagonal. For real $\theta$, $E(x)$ is an expectation value. For imaginary $\theta$ it is the analytic continuation of one, in which the bra is the transpose of the ket without complex conjugation. NOCI uses the Hermitian inner product, with conjugation. The two agree for real orbitals but in general not for complex ones, so the variational argument was applied to a number that is not a Hermitian matrix element.

## Right solution

### The stationary pair and its merging point

First, $\Delta$ cannot vanish. Inserting the integrals, the one-electron terms and $1/R$ cancel:

$$\Delta=J_{gg}+J_{uu}-2J_{gu}+4K .$$

The first three terms are the electrostatic self-repulsion of the density $g^2-u^2$, which is not negative. $K$ is the self-repulsion of $gu$, which is positive. Thus $\Delta>0$, and $x_*$ is finite at every finite $R$.

The pair must also be stationary when the two orbitals rotate independently, by $\theta_\alpha$ and $\theta_\beta$. Exchange of the spins combined with inversion gives $E(\theta_\alpha,\theta_\beta)=E(-\theta_\beta,-\theta_\alpha)$. This keeps $\theta_\alpha-\theta_\beta$ and reverses $\theta_\alpha+\theta_\beta$. The energy is even in the sum, so its derivative in that direction vanishes at $\theta_\beta=-\theta_\alpha$. The remaining direction is the one already treated.

Near $\theta=0$, $x\approx\theta^2$ and

$$\left.\frac{d^2E}{d\theta^2}\right|_{0}=4(B-E_g).$$

RHF is stable against this rotation while $E_g<B$. The real pair merges with it at the Coulson-Fischer point, where

$$E_g=E_T-K .$$

Solving this condition numerically for $R$ gives $R_{\rm CF}=1.1534$ Å (2.1797 bohr). There $E_g=-2.360$, $E_T=3.266$ and $K=5.625$ eV.

### NOCI of the real pair

For $x>0$ the sum and difference of the determinants are

$$\Phi_++\Phi_-=2D,\qquad \Phi_+-\Phi_-=2\sqrt2\,cs_\theta\,T .$$

They do not couple, so the two NOCI roots are $E_T$ and

$$E_S=\frac{(1-x)^2E_g+x^2E_u-2x(1-x)K}{(1-x)^2+x^2}.$$

NOCI has separated the two spins that UHF mixes. The triplet weight in one UHF determinant is $2x(1-x)$, and the UHF energy is the corresponding average of the two roots. At 2.0 Å, $x=0.38366$ and the triplet weight is 0.4729. With $E_S=-0.4197$ and $E_T=0.2347$ eV, the average is $0.5271(-0.4197)+0.4729(0.2347)=-0.110$ eV, the UHF energy.

As $R\to\infty$, $E_u-E_g\to0$ and $x\to1/2$. The UHF orbitals become $\chi_A$ and $\chi_B$, and $D$ becomes proportional to $|gg)-|uu)=|\chi_A\chi_B)+|\chi_B\chi_A)$, the covalent singlet. Singlet and triplet then meet at the energy of two atoms.

### The collapse

The overlap of the real determinants is

$$\langle\Phi_+|\Phi_-\rangle=(1-x)^2+x^2-2x(1-x)=(1-2x)^2 .$$

The smaller eigenvalue of their overlap matrix is $1-(1-2x)^2=4x(1-x)$. It vanishes at $x=0$, where both determinants are $|gg)$. The span then has dimension one, and the triplet root becomes $0/0$.

The plane nevertheless has a limit. For any $x\neq0$ it contains $T$, and its other direction $D$ turns into $|gg)$. The limiting plane is $\{|gg),T\}$, with roots $E_g$ and $E_T$. The determinants at the point itself no longer contain the information needed to build it.

### The holomorphic side

In holomorphic Hartree-Fock theory the energy and the normalization $\phi^T\phi=1$ contain no complex conjugation. The stationary conditions are then analytic in the orbital coefficients, and the pair can be followed through $x=0$. For $x<0$ set $\theta=i\tau$:

$$\cos\theta=\cosh\tau,\qquad \sin\theta=i\sinh\tau,\qquad x=-\sinh^2\tau .$$

The orbitals are $\cosh\tau\,g\pm i\sinh\tau\,u$, and the determinants are

$$\Phi_\pm=D\pm i\sqrt2\,\sinh\tau\cosh\tau\,T,\qquad D=\cosh^2\tau\,|gg)+\sinh^2\tau\,|uu).$$

Now use the Hermitian product. The squared norm is

$$\cosh^4\tau+\sinh^4\tau+2\sinh^2\tau\cosh^2\tau=\cosh^2 2\tau=(1-2x)^2 .$$

In $\langle\Phi_+|\Phi_-\rangle$ the triplet part carries $(i)^*(-i)=-1$, so the result is $(\cosh^2\tau-\sinh^2\tau)^2=1$. The normalized overlap is therefore $(1-2x)^{-2}$, which is below one for $x<0$. The span is again two-dimensional. Near the point, the small overlap eigenvalue is $4|x|$ to leading order on both sides. At 0.001 Å from $R_{\rm CF}$ it is 0.0034 on either side.

The correct diagonal element of the normalized NOCI matrix is

$$\frac{\cosh^4\tau\,E_g+\sinh^4\tau\,E_u+2\sinh^2\tau\cosh^2\tau\,(K+E_T)}{\cosh^2 2\tau}.$$

In $E(x)$ at $x=-\sinh^2\tau$ the term in $K$ is the same, $+2\sinh^2\tau\cosh^2\tau\,K$, but the term in $E_T$ is $-2\sinh^2\tau\cosh^2\tau\,E_T$ and the norm is one. Conjugating the bra reverses the sign of the triplet term and changes the norm to $\cosh^2 2\tau$. At 0.74 Å, with $E_T=10.9496$ eV, the numerator is $-11.631+10.501+25.481=24.351$ eV and the denominator is 4.209. The diagonal element is $5.785$ eV, not $-10.787$ eV. Nor is this Hermitian energy stationary: its derivative with respect to $\tau$ is 18.0 eV per radian. The holomorphic solution is not a complex UHF solution of the ordinary kind.

The sum and difference of the determinants are still proportional to $D$ and $T$, so the formula for $E_S$ holds unchanged with negative $x$. At 0.74 Å,

$$E_S=\frac{-11.631+10.501+7.912}{2.328+0.276}=2.604\ \text{eV}.$$

This is 7.60 eV above RHF. The answer to the third question is no, and the reason is a sign. Subtracting $E_g$ from $E_S$ gives

$$E_S-E_g=\frac{x^2(E_u-E_g)-2x(1-x)K}{(1-x)^2+x^2}.$$

For $x<0$ and $E_u>E_g$ both terms in the numerator are positive. Since $K>0$, the energy can fall below $E_g$ only when $|gg)$ and $|uu)$ enter with opposite signs, and on the holomorphic side they enter with equal signs.

To measure this, write the singlet as $|gg)-\lambda|uu)$. The pair has $\lambda=x/(1-x)$. The first row of the full-CI equations, $E_g-\lambda K=E_{\rm FCI}$, gives the best value, $\lambda=(E_g-E_{\rm FCI})/K$. At 0.74 Å the pair has $-0.345$ and full CI has $0.113$. At 2.0 Å the values are 0.622 and 0.636.

### What two determinants give along the curve

The column "pair" is the UHF energy for $x>0$ and the holomorphic energy for $x<0$. All energies are in eV.

| $R$ (Å) | $x$ | RHF | pair | $E_S$ | full CI |
|---|---|---|---|---|---|
| 0.74 | −0.526 | −4.996 | −10.787 | 2.604 | −5.554 |
| 1.00 | −0.150 | −3.618 | −4.121 | −1.758 | −4.571 |
| 1.50 | 0.224 | 0.607 | −0.668 | −1.640 | −1.768 |
| 2.00 | 0.384 | 4.065 | −0.110 | −0.420 | −0.421 |
| 3.00 | 0.481 | 7.541 | −0.003 | −0.013 | −0.013 |

At 1.00 Å the holomorphic energy lies above full CI, and at 0.74 Å below it. It is therefore neither an upper nor a lower bound to the full-CI energy.

Continuation does repair the smoothness. To first order in $x$, the numerator of $E_S$ is $(1-2x)E_g-2xK$ and the denominator is $1-2x$, so

$$E_S=E_g-2Kx+O(x^2).$$

A curve that uses RHF below $R_{\rm CF}$ and real NOCI above it has a slope jump of $-2K\,dx/dR$. With $dx/dR=0.8536$ Å$^{-1}$ from a central difference, this is $-2(5.625)(0.8536)=-9.60$ eV/Å. The slope changes from $+8.58$ to $-1.03$ eV/Å, so the joined curve has a cusp-shaped local maximum at $R_{\rm CF}$.

With the holomorphic pair below $R_{\rm CF}$ the slope is $-1.03$ eV/Å on both sides and the cusp is gone. The smooth curve is still poor. It falls through $-2.360$ eV at $R_{\rm CF}$ and has risen to $-1.640$ eV at 1.50 Å, so it has a minimum between these distances. Full CI is already much lower at 0.74 Å.

### The missing determinant

Add the RHF determinant $|gg)$ to the pair. For $x\neq0$, subtracting a multiple of $|gg)$ from $D$ leaves $|uu)$. The three determinants span

$$\{|gg),\,|uu),\,T\},$$

whether the pair is real or holomorphic. The one state left out, the singlet $|gu)+|ug)$, has odd parity and does not couple to the ground state. NOCI of the three determinants therefore reproduces the full-CI column of the table.

At $x=0$ all three determinants coincide, and the dimension falls from three to one. The approach is also more delicate numerically. The combination $(\Phi_+-\Phi_-)/\sqrt2$ decouples in the overlap matrix and gives the eigenvalue $4|x|$ found above. The other two vectors are $|gg)$ and $(\Phi_++\Phi_-)/\sqrt2\approx\sqrt2\,[(1-|x|)|gg)-x|uu)]$. Their overlap matrix has trace 3 and determinant $2x^2$ to leading order, so its small eigenvalue is

$$\lambda_{\min}\approx\frac{2x^2}{3}.$$

At 0.001 Å from $R_{\rm CF}$ this is $4.9\times10^{-7}$. A program that discards overlap eigenvalues below $10^{-6}$ would lose the direction that carries the correlation while keeping the triplet.

These results belong to the two-orbital space. Full CI here omits all correlation and orbital relaxation that need further basis functions, so its energies are a reference for the NOCI and not a prediction for the real molecule.
